**Splitting tunnel-junction switching fields into anisotropy, torque and stray field**

For an axial macrospin at constant junction voltage $V$, the loop centre is $-(B_s+b_2V^2+a_1V/\alpha)$, and the half-width depends on $V$ only through the anisotropy field $B_k(V)=B_{k0}+\kappa V$. Here $B_s$ is the stray field, $a_1$ and $b_2$ are the damping-like and field-like torque coefficients, and $\alpha$ is the damping. The program asserts the torque law from spin matrices, and the stability thresholds at constant voltage and constant current from numerical Jacobians. It also asserts that three-dimensional stochastic escape times from both poles agree with a first-passage integral within 8%. Synthetic loops drawn from that integral are analysed with a separate high-barrier formula, and the recovered coefficients must agree with the true ones within four standard errors plus a stated bias allowance. The output gives an anisotropy coefficient of 59.6 ± 0.3 fJ/(V m) for a true value of 60, while the uncorrected half-width slope gives 41. The field-like term is not resolved, and the heating estimate produces a false term larger than the true one. A 1 degree field tilt lowers the apparent torque by about 21% in a weak-damping estimate, whose orbit average is checked against a directly integrated precession orbit.

## Numerical check

```python
# Result under test: for an axially symmetric macrospin in a tunnel junction held
# at constant voltage V, the mean switching fields B_up and B_down split into
#   centre     (B_up + B_down)/2 = -(stray + b2 V^2 + a1 V/alpha)
#   half-width (B_up - B_down)/2 = function of the anisotropy field Bk(V) only,
# at any temperature. Bk(V) = Bk0 + kappa V is found by undoing thermal activation.
# Symbols: a1 damping-like torque per volt, b2 field-like torque per volt squared,
# alpha Gilbert damping, beta = moment/(kB T) in 1/T, P spin polarisation,
# pole = -1 or +1 the starting value of mz. Fields are inductions in tesla.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
gamma = sc.physical_constants['electron gyromag. ratio'][0]

# ---------- example parameters (rough typical CoFeB/MgO regime) ----------
Ms, t_free, t_ox, diameter = 1.0e6, 1.1e-9, 1.4e-9, 40e-9
RA, P, alpha, temperature = 300e-12, 0.6, 0.02, 300.0
Bk0, xi, stray, b2 = 0.300, 60e-15, 0.015, 0.0004
ramp, loops = 1.0, 400
exchange, k_oxide = 15e-12, 1.4
voltages = np.linspace(-0.4, 0.4, 9)
v_max = voltages[-1]
moment = Ms * t_free * np.pi * diameter**2 / 4
beta = moment / (sc.k * temperature)
kappa = 2 * xi / (Ms * t_free * t_ox)
a1 = sc.hbar / (2 * sc.e) * P / (1 + P**2) / (RA * Ms * t_free)
s = a1 / alpha


def anisotropy(V):
    return Bk0 + kappa * V


def shift(V):
    return stray + b2 * V**2 + s * V


def cross(u, v):
    return np.array([u[1]*v[2] - u[2]*v[1], u[2]*v[0] - u[0]*v[2],
                     u[0]*v[1] - u[1]*v[0]])


def llg_rate(m, field, torque, damping):
    """dm/dt divided by gamma, solved for the time derivative."""
    zhat = np.zeros_like(m)
    zhat[2] = 1.0
    precess = field - damping * torque * zhat
    relax = damping * field + torque * zhat
    return -(cross(m, precess) + cross(m, cross(m, relax))) / (1 + damping**2)


# ---------- explicit equation of motion satisfies the implicit Gilbert form ----------
m_try = rng.normal(size=3)
m_try /= np.linalg.norm(m_try)
f_try = rng.normal(size=3)
r_try = llg_rate(m_try, f_try, 0.7, 0.3)
implicit = (-np.cross(m_try, f_try) + 0.3 * np.cross(m_try, r_try)
            - 0.7 * np.cross(m_try, np.cross(m_try, [0, 0, 1.0])))
assert np.allclose(r_try, implicit, atol=1e-12)

# ---------- torque at fixed voltage from spin matrices ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one = np.eye(2)
rho_ref = one + P * pauli[2]
charge_parallel = np.trace((one + P * pauli[2]) @ rho_ref).real
for angle in (0.3, 1.2, 2.6):
    m_dir = np.array([np.sin(angle), 0, np.cos(angle)])
    rho_free = one + P * np.einsum('i,ijk->jk', m_dir, pauli)
    spin = np.array([np.trace((q @ rho_free + rho_free @ q) / 2 @ rho_ref).real
                     for q in pauli])
    transverse = np.linalg.norm(spin - m_dir * (spin @ m_dir))
    assert abs(transverse / (charge_parallel * np.sin(angle)) - P/(1 + P**2)) < 1e-12
    charge = np.trace(rho_free @ rho_ref).real
    assert abs(charge / charge_parallel
               - (1 + P**2 * np.cos(angle)) / (1 + P**2)) < 1e-12


# ---------- zero-temperature thresholds from numerical Jacobians ----------
def growth(applied, pole, voltage_of_mz):
    def rate(x, y):
        mz = pole * np.sqrt(1 - x*x - y*y)
        V = voltage_of_mz(mz)
        bz = anisotropy(V) * mz + applied + stray + b2 * V**2
        return llg_rate(np.array([x, y, mz]), np.array([0, 0, bz]),
                        a1 * V, alpha)[:2]
    d = 1e-4
    jac = np.column_stack([(rate(d, 0) - rate(-d, 0)) / (2*d),
                           (rate(0, d) - rate(0, -d)) / (2*d)])
    return np.linalg.eigvals(jac).real.max()


def thresholds(voltage_of_mz):
    up = brentq(lambda b: growth(b, -1, voltage_of_mz), 0.0, 0.6)
    down = brentq(lambda b: growth(b, 1, voltage_of_mz), -0.6, 0.0)
    return (up - down) / 2, (up + down) / 2


for V in (-0.4, 0.3):
    half, centre = thresholds(lambda mz: V)
    assert abs(half - anisotropy(V)) < 1e-5
    assert abs(centre + shift(V)) < 1e-5


# constant current: the junction voltage follows the angle-dependent resistance
def at_current(v_parallel):
    return lambda mz: v_parallel * (1 + P**2) / (1 + P**2 * mz)


v_par = 0.1
v_anti = at_current(v_par)(-1.0)
v_mean = (v_par + v_anti) / 2
half_p, centre_p = thresholds(at_current(v_par))
half_n, centre_n = thresholds(at_current(-v_par))
kappa_current = (half_p - half_n) / (2 * v_mean)
s_current = -(centre_p - centre_n) / (2 * v_mean)
assert abs(kappa_current - (kappa - P**2 * s)) < 1e-4
assert abs(s_current - (s - P**2 * kappa)) < 1e-4

# ---------- escape rate from the mean first-passage integral ----------
x_path = np.linspace(0, 1.5, 3001)     # distance in mz from the starting pole


def escape_rate(Bk, push, inv_t, damping):
    """Rate divided by gamma; push = total field towards the other pole."""
    mz = -1 + x_path
    U = -inv_t * (0.5 * Bk * mz**2 + np.atleast_1d(push)[:, None] * mz)
    U = U - U[:, :1]
    inner = cumulative_trapezoid(np.exp(-U), x_path, axis=1, initial=0)
    integrand = np.full(U.shape, 0.5)
    integrand[:, 1:] = (np.exp(U[:, 1:]) * inner[:, 1:]
                        / (x_path[1:] * (2 - x_path[1:])))
    diffusion = damping / (1 + damping**2) / inv_t
    return diffusion / trapezoid(integrand, x_path, axis=1)


# ---------- stochastic three-dimensional macrospin, both poles ----------
# Units: field in Bk, time in 1/(gamma Bk). The torque equals a field of 0.3, so
# applied fields -0.1 and -0.5 lie symmetrically about the predicted centre -0.3.
damp_t, inv_t_t, torque_t, dt, walkers = 0.3, 8.0, 0.3 * 0.3, 0.05, 3000
pole = np.repeat([-1.0, 1.0], walkers)
applied = np.where(pole < 0, -0.1, -0.5)
m = np.zeros((3, 2 * walkers))
m[2] = pole
times = {-1.0: [], 1.0: []}
step = 0
while pole.size and step < 40000:
    step += 1
    noise = np.sqrt(2 * damp_t / (inv_t_t * dt)) * rng.normal(size=m.shape)
    field = noise.copy()
    field[2] += m[2] + applied
    k1 = llg_rate(m, field, torque_t, damp_t)
    trial = m + dt * k1
    field = noise.copy()
    field[2] += trial[2] + applied
    k2 = llg_rate(trial, field, torque_t, damp_t)
    m = m + 0.5 * dt * (k1 + k2)
    m /= np.sqrt((m**2).sum(axis=0))
    out = -pole * m[2] > 0.5
    if out.any():
        for p in (-1.0, 1.0):
            times[p] += [step * dt] * int(np.sum(out & (pole == p)))
        m, pole, applied = m[:, ~out], pole[~out], applied[~out]
assert pole.size == 0
time_low, time_high = np.mean(times[-1.0]), np.mean(times[1.0])
time_theory = 1 / escape_rate(1.0, 0.2, inv_t_t, damp_t)[0]
time_no_torque = 1 / escape_rate(1.0, -0.1, inv_t_t, damp_t)[0]
# 8 percent: over four standard errors of 3000 roughly exponential times, plus time step
assert abs(time_low / time_theory - 1) < 0.08
assert abs(time_high / time_theory - 1) < 0.08
assert time_no_torque > 1.5 * time_theory


# ---------- synthetic loops ----------
def switching_law(V, start):
    """Magnitude of applied field and cumulative switching hazard."""
    coarse = np.linspace(0, 0.24, 121)
    push = -start * (-start * coarse + shift(V))
    rate = gamma * escape_rate(anisotropy(V), push, beta, alpha)
    fine = np.linspace(0, 0.24, 4801)
    hazard = np.exp(CubicSpline(coarse, np.log(rate))(fine))
    return fine, cumulative_trapezoid(hazard, fine, initial=0) / ramp


clean_w, clean_c, data_w, data_c, data_se, spread = [], [], [], [], [], []
for V in voltages:
    means, samples = [], []
    for start in (-1, 1):
        b, H = switching_law(V, start)
        means.append(-start * trapezoid(np.exp(-H), b))
        samples.append(-start * np.interp(rng.exponential(size=loops), H, b))
    clean_w.append((means[0] - means[1]) / 2)
    clean_c.append((means[0] + means[1]) / 2)
    up, down = samples
    data_w.append((up.mean() - down.mean()) / 2)
    data_c.append((up.mean() + down.mean()) / 2)
    data_se.append(np.sqrt((up.var(ddof=1) + down.var(ddof=1)) / loops) / 2)
    spread.append(up.std(ddof=1))
clean_w, clean_c, data_w, data_c, data_se = map(
    np.array, (clean_w, clean_c, data_w, data_c, data_se))
assert np.max(np.abs(clean_c + shift(voltages))) < 2e-5


# ---------- recovery with the high-barrier rate ----------
def mean_width(Bk, inv_t):
    h = np.linspace(0, 1, 4001)
    delta = inv_t * Bk / 2
    rate = (alpha / (1 + alpha**2) * gamma * Bk * (1 - h**2) * (1 - h)
            * np.sqrt(delta / np.pi) * np.exp(-delta * (1 - h)**2))
    H = cumulative_trapezoid(rate, h * Bk, initial=0) / ramp
    return trapezoid(np.exp(-H), h * Bk)


def invert(widths, inv_t):
    return np.array([brentq(lambda b: mean_width(b, inv_t) - w, 0.05, 0.8)
                     for w in widths])


def width_slope(Bk):
    return (mean_width(Bk + 1e-3, beta) - mean_width(Bk - 1e-3, beta)) / 2e-3


solver = np.linalg.pinv(np.column_stack([voltages**0, voltages, voltages**2]))
clean_bk = solver @ invert(clean_w, beta)
data_bk_v = invert(data_w, beta)
bk_se_v = data_se / np.array([width_slope(b) for b in data_bk_v])
fit_bk, fit_c, raw_w = solver @ data_bk_v, solver @ data_c, solver @ data_w
se_bk = np.sqrt(solver**2 @ bk_se_v**2)
se_c = np.sqrt(solver**2 @ data_se**2)
truth_bk = np.array([Bk0, kappa, 0.0])
truth_c = -np.array([stray, s, b2])
assert abs(clean_bk[0] / Bk0 - 1) < 0.01
assert abs(clean_bk[1] / kappa - 1) < 0.02
# allowance: four standard errors plus the bias of the high-barrier formula
assert np.all(np.abs(fit_bk - truth_bk) < 4 * se_bk + np.abs(clean_bk - truth_bk))
assert np.all(np.abs(fit_c - truth_c) < 4 * se_c + 1e-4)
to_xi = Ms * t_free * t_ox / 2
work_field = mean_width(Bk0, beta)
slope_exact, slope_rule = width_slope(Bk0), (1 + work_field / Bk0) / 2
assert abs(slope_exact - slope_rule) < 0.07
assert raw_w[1] < 0.9 * kappa
kappa_wrong_moment = (solver @ invert(data_w, 1.1 * beta))[1]


# ---------- field tilt: torque efficiency from areas on the sphere ----------
def tilt_response(tilt):
    n, nphi = 1500, 180
    mz = (-1 + (np.arange(n) + 0.5) * 2 / n)[:, None]
    phi = ((np.arange(nphi) + 0.5) * 2 * np.pi / nphi)[None, :]
    along = np.cos(tilt) * mz + np.sin(tilt) * np.sqrt(1 - mz**2) * np.cos(phi)
    energy = -0.5 * Bk0 * mz**2 - work_field * along
    ridge, top = energy.argmax(axis=0), energy.max(axis=0)
    col = top.argmin()
    inside = (np.arange(n)[:, None] < ridge) & (energy < top[col])
    order = np.argsort(energy[inside])
    e_sorted = energy[inside][order]
    laplacian = Bk0 * (3 * mz**2 - 1) + 2 * work_field * along
    mz_full = np.broadcast_to(mz, energy.shape)
    drive = np.cumsum(-2 * mz_full[inside][order])
    drag = np.cumsum(laplacian[inside][order])
    distance = along[ridge[col], col] - along[inside][order][0]
    efficiency = trapezoid(drive / drag, e_sorted) / distance
    loss = alpha * beta * drag[-1] * (2 / n) * (2 * np.pi / nphi)
    return efficiency, loss, e_sorted, drive / drag


tilt = np.radians(1.0)
eff_axial = tilt_response(0.0)[0]
eff_tilt, orbit_loss, e_grid, ratio_grid = tilt_response(tilt)
assert abs(eff_axial - 1) < 0.01
assert 0.5 < eff_tilt < 0.99
b_tilt = work_field * np.array([np.sin(tilt), 0, np.cos(tilt)])


def orbit(t, state):
    mm = state[:3]
    field = b_tilt + np.array([0, 0, Bk0 * mm[2]])
    mb = cross(mm, field)
    mzhat = np.array([mm[1], -mm[0], 0.0])
    return np.concatenate([llg_rate(mm, field, 0.0, 0.0), [-mb @ mzhat, mb @ mb]])


m_start = np.array([0.8, 0, -0.6])
run = solve_ivp(orbit, (0, 20000), np.concatenate([m_start, [0, 0]]),
                method='DOP853', rtol=1e-9, atol=1e-11)
ratio_orbit = run.y[3, -1] / run.y[4, -1]
e_start = -0.5 * Bk0 * m_start[2]**2 - b_tilt @ m_start
assert abs(ratio_orbit / np.interp(e_start, e_grid, ratio_grid) - 1) < 0.02

# ---------- other neglected effects ----------
heat_p = v_max**2 / RA * (diameter / 2) / k_oxide   # centre of disk on oxide
heat_ap = heat_p * (1 - P**2) / (1 + P**2)
w_p = mean_width(Bk0, moment / (sc.k * (temperature + heat_p)))
w_ap = mean_width(Bk0, moment / (sc.k * (temperature + heat_ap)))
width_drop = work_field - (w_p + w_ap) / 2
false_b2 = -(w_ap - w_p) / 2 / v_max**2
K_eff = Ms * Bk0 / 2
xw = np.linspace(-15, 15, 6001) * np.sqrt(exchange / K_eff)
theta = 2 * np.arctan(np.exp(xw / np.sqrt(exchange / K_eff)))
wall = trapezoid(exchange * np.gradient(theta, xw)**2 + K_eff*np.sin(theta)**2, xw)
assert abs(wall / (4 * np.sqrt(exchange * K_eff)) - 1) < 1e-3
d_coherent = 16 / np.pi * np.sqrt(exchange / K_eff)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Magnetisation", Ms / 1e6, "MA/m")
show("Free layer thickness", t_free * 1e9, "nm")
show("Oxide thickness", t_ox * 1e9, "nm")
show("Diameter", diameter * 1e9, "nm")
show("RA product, parallel", RA * 1e12, "ohm um2")
show("Polarisation P", P, "(none)")
show("Damping alpha", alpha, "(none)")
show("Temperature", temperature, "K")
show("Ramp rate", ramp, "T/s")
print(f"Loops per voltage: {loops}; voltages: {len(voltages)}, up to {v_max:.1f} V")
show("Moment", moment * 1e18, "1e-18 A m2")
show("Stability factor Delta at V=0", beta * Bk0 / 2, "(none)")
show("True kappa", kappa * 1e3, "mT/V")
show("True torque a1", a1 * 1e3, "mT/V")
show("True a1/alpha", s * 1e3, "mT/V")
print("Stochastic test, escape times in 1/(gamma Bk):")
print(f"  lower pole {time_low:.1f}, upper pole {time_high:.1f}, "
      f"integral {time_theory:.1f}, no torque {time_no_torque:.1f}")
print("V (V) | half-width | centre | std. error | recovered Bk (mT)")
for i in (0, 2, 4, 6, 8):
    print(f"  {voltages[i]:+.1f} | {data_w[i]*1e3:.2f} | {data_c[i]*1e3:.2f} | "
          f"{data_se[i]*1e3:.2f} | {data_bk_v[i]*1e3:.1f}")
show("Spread of one rising switching field at V=0", spread[4] * 1e3, "mT", 3)
show("Model half-width at V=0", work_field * 1e3, "mT")
print(f"dW/dBk: model {slope_exact:.3f}, rule (1+h)/2 {slope_rule:.3f}")
show("Raw half-width slope", raw_w[1] * 1e3, "mT/V")
show("xi from raw slope (wrong)", raw_w[1] * to_xi * 1e15, "fJ/(V m)", 3)
print(f"Bk0: true {Bk0*1e3:.1f}, found {fit_bk[0]*1e3:.2f} +- {se_bk[0]*1e3:.2f} mT")
print(f"kappa: found {fit_bk[1]*1e3:.2f} +- {se_bk[1]*1e3:.2f} mT/V")
print(f"xi: true {xi*1e15:.1f}, found {fit_bk[1]*to_xi*1e15:.2f} "
      f"+- {se_bk[1]*to_xi*1e15:.2f} fJ/(V m)")
print(f"a1/alpha: found {-fit_c[1]*1e3:.2f} +- {se_c[1]*1e3:.2f} mT/V")
print(f"a1: found {-fit_c[1]*alpha*1e3:.4f} +- {se_c[1]*alpha*1e3:.4f} mT/V")
print(f"Stray: true {stray*1e3:.1f}, found {-fit_c[0]*1e3:.2f} "
      f"+- {se_c[0]*1e3:.2f} mT")
print(f"b2: true {b2*1e3:.2f}, found {-fit_c[2]*1e3:.2f} "
      f"+- {se_c[2]*1e3:.2f} mT/V2")
print(f"Noise-free recovery: Bk0 {clean_bk[0]*1e3:.2f} mT, "
      f"kappa {clean_bk[1]*1e3:.2f} mT/V")
show("kappa if moment assumed 10% high", kappa_wrong_moment * 1e3, "mT/V")
print(f"Constant current (T=0): apparent kappa {kappa_current*1e3:.2f}, "
      f"apparent a1/alpha {s_current*1e3:.2f} mT/V")
show("Torque efficiency, 1 degree tilt, weak damping", eff_tilt, "(none)", 3)
show("Energy loss per orbit at saddle", orbit_loss, "kT", 3)
show("Oxide conductivity assumed", k_oxide, "W/(m K)")
print(f"Heating at {v_max:.1f} V: parallel {heat_p:.2f}, antiparallel {heat_ap:.2f} K")
show("Half-width drop by heating", width_drop * 1e3, "mT", 3)
show("False b2 from heating", false_b2 * 1e3, "mT/V2", 3)
show("Largest oxide field", v_max / t_ox / 1e8, "MV/cm", 3)
show("Exchange stiffness assumed", exchange * 1e12, "pJ/m")
show("Diameter where a complete wall costs the zero-field coherent barrier", d_coherent * 1e9, "nm", 3)
print("no test failed")
```

Output:

```
Magnetisation: 1 MA/m
Free layer thickness: 1.1 nm
Oxide thickness: 1.4 nm
Diameter: 40 nm
RA product, parallel: 300 ohm um2
Polarisation P: 0.6 (none)
Damping alpha: 0.02 (none)
Temperature: 300 K
Ramp rate: 1 T/s
Loops per voltage: 400; voltages: 9, up to 0.4 V
Moment: 1.382 1e-18 A m2
Stability factor Delta at V=0: 50.06 (none)
True kappa: 77.92 mT/V
True torque a1: 0.44 mT/V
True a1/alpha: 22 mT/V
Stochastic test, escape times in 1/(gamma Bk):
  lower pole 77.9, upper pole 74.0, integral 76.7, no torque 410.9
V (V) | half-width | centre | std. error | recovered Bk (mT)
  -0.4 | 106.12 | -5.87 | 0.21 | 270.0
  -0.2 | 116.05 | -10.85 | 0.23 | 284.6
  +0.0 | 127.02 | -14.80 | 0.23 | 300.6
  +0.2 | 137.62 | -19.26 | 0.25 | 315.9
  +0.4 | 148.91 | -23.85 | 0.23 | 332.0
Spread of one rising switching field at V=0: 6.31 mT
Model half-width at V=0: 126.6 mT
dW/dBk: model 0.690, rule (1+h)/2 0.711
Raw half-width slope: 53.36 mT/V
xi from raw slope (wrong): 41.1 fJ/(V m)
Bk0: true 300.0, found 300.41 +- 0.17 mT
kappa: found 77.37 +- 0.43 mT/V
xi: true 60.0, found 59.57 +- 0.33 fJ/(V m)
a1/alpha: found 22.19 +- 0.30 mT/V
a1: found 0.4438 +- 0.0059 mT/V
Stray: true 15.0, found 15.03 +- 0.12 mT
b2: true 0.40, found -0.33 +- 1.30 mT/V2
Noise-free recovery: Bk0 300.42 mT, kappa 77.94 mT/V
kappa if moment assumed 10% high: 76.32 mT/V
Constant current (T=0): apparent kappa 70.00, apparent a1/alpha -6.05 mT/V
Torque efficiency, 1 degree tilt, weak damping: 0.793 (none)
Energy loss per orbit at saddle: 0.918 kT
Oxide conductivity assumed: 1.4 W/(m K)
Heating at 0.4 V: parallel 7.62, antiparallel 3.59 K
Half-width drop by heating: 1.69 mT
False b2 from heating: -3.78 mT/V2
Largest oxide field: 2.86 MV/cm
Exchange stiffness assumed: 15 pJ/m
Diameter where a complete wall costs the zero-field coherent barrier: 50.9 nm
no test failed
```
